# Vacancy wind in a Ti–Mo film: what changes when one parameter changes?

**Question.** A bcc (β) Ti–Mo contact-metal film has a composition gradient along $x$. Its tracer diffusion coefficients for Ti and Mo, both assumed, differ by a factor of 5. How do the interdiffusion coefficient $\tilde D$ and the marker velocity $v$ respond when

1. Mo becomes ten times slower,
2. the Ti and Mo fractions are exchanged,
3. the equilibrium vacancy fraction doubles,
4. the lattice is fcc instead of bcc?

Each change starts from the base case and leaves all other inputs fixed.

## Base case

The film is a model. A is Ti and B is Mo, with atomic fractions $c_A+c_B=1$.

| Input | Value |
|---|---|
| Mo fraction $c_B$ | 0.2 |
| Ti tracer coefficient $D_A$ (assumed) | 5 nm²/s |
| Mo tracer coefficient $D_B$ (assumed) | 1 nm²/s |
| Thermodynamic factor $\Phi$ (assumed) | 1.5 |
| Gradient $\partial c_A/\partial x$ (assumed) | 0.002 nm⁻¹ |
| bcc tracer correlation factor $f_0$ (assumed) | 0.727 |

## The result we need

Premises: a random alloy, diffusion by dilute single vacancies at local equilibrium, uniform temperature, no stress, and a constant number $N$ of atoms per volume. Fluxes in the lattice frame are $J_i=-\sum_j L_{ij}\,\partial\mu_j/\partial x$. The Manning relations give

$$L_{ij}=\frac{N c_i D_i}{kT}\left[\delta_{ij}+\frac{2c_jD_j}{M_0\bar D}\right],\qquad \bar D=c_AD_A+c_BD_B,\qquad M_0=\frac{2f_0}{1-f_0}.$$

In the same theory the tracer correlation factor of species $i$ is $f_i=1-(1-f_0)D_i/\bar D$. It must be positive, so the inputs must satisfy $(1-f_0)D_i<\bar D$ for both species. The base case and all four changes do.

The Gibbs–Duhem relation ties the two driving forces together:

$$c_A\frac{\partial\mu_A}{\partial x}=-c_B\frac{\partial\mu_B}{\partial x}=kT\,\Phi\,\frac{\partial c_A}{\partial x}.$$

Inserting these gives $J_A=-N D_A^I\,\partial c_A/\partial x$ with the intrinsic coefficient

$$D_A^I=D_A\Phi\left[1+\frac{2c_A(D_A-D_B)}{M_0\bar D}\right].$$

$D_B^I$ follows by exchanging A and B. The wind term therefore raises the intrinsic coefficient of the faster species and lowers that of the slower one.

In the frame with zero net atom flux, the lattice moves at $v=-(J_A+J_B)/N$, so

$$v=(D_A^I-D_B^I)\frac{\partial c_A}{\partial x}=\frac{(D_A-D_B)\Phi}{f_0}\frac{\partial c_A}{\partial x}.$$

The interdiffusion coefficient is $\tilde D=c_BD_A^I+c_AD_B^I$, or

$$\tilde D=(c_AD_B+c_BD_A)\,\Phi\,S,\qquad S=1+\frac{2c_Ac_B(D_A-D_B)^2}{M_0(c_AD_B+c_BD_A)\bar D}.$$

The product in the denominator satisfies $(c_AD_B+c_BD_A)\bar D=c_Ac_B(D_A-D_B)^2+D_AD_B$. Hence

$$S=1+\frac{1-f_0}{f_0}\,\frac{u}{1+u},\qquad u=\frac{c_Ac_B(D_A-D_B)^2}{D_AD_B}.$$

$S$ rises with $u$, from 1 at $u=0$ towards the ceiling $1/f_0$ as $u\to\infty$. In the base case $S$ is 1.13 and the ceiling is 1.38.

## Reason first

**1. Slower Mo.** The tracer ratio grows, so $u$ and $S$ rise. The Darken factor $c_AD_B+c_BD_A$ falls, to 0.600 of its base value. Even at its ceiling, $S$ would be 1.22 times its base value. The product of these two numbers is below 1, so $\tilde D$ must fall. The difference $D_A-D_B$ grows, so $v$ rises.

**2. Exchanged fractions.** $u$ contains the fractions through the product $c_Ac_B$, so $S$ stays put. The Darken factor weights the fast Ti coefficient with the Mo fraction, so $\tilde D$ rises. $v$ contains no fraction apart from the fixed gradient, so it stays put.

**3. More vacancies.** At fixed exchange rates both tracer coefficients double. $u$ depends on their ratio, so $S$ stays put, while $\tilde D$ and $v$ double.

**4. fcc lattice.** Take an assumed fcc correlation factor of 0.781. A larger $f_0$ weakens the wind, so $S$, $\tilde D$ and $v$ fall. All of $v$ scales as $1/f_0$, but $S=(1+u/f_0)/(1+u)$ has a part independent of $f_0$. So $\tilde D$ falls by a smaller fraction than $v$.

## Then calculate

| Case | $S$ | $\tilde D$ (nm²/s) | $v$ (nm/s) |
|---|---|---|---|
| Base | 1.13 | 3.04 | 0.0165 |
| 1. Mo ten times slower | 1.33 | 2.16 | 0.0202 |
| 2. Fractions exchanged | 1.13 | 7.10 | 0.0165 |
| 3. Vacancies doubled | 1.13 | 6.09 | 0.0330 |
| 4. fcc lattice | 1.09 | 2.96 | 0.0154 |

- **Change 1** lowers $\tilde D$ by 29.1 % and raises $v$ by 22.5 %. The Darken factor alone would lower $\tilde D$ by 40.0 %; the stronger wind recovers part of the loss.
- **Change 2** multiplies $\tilde D$ by 2.33, all of it through the Darken factor.
- **Change 3** multiplies both $\tilde D$ and $v$ by 2.
- **Change 4** lowers $\tilde D$ by 2.86 % and $v$ by 6.91 %.

To predict a new case, ask three questions in order: what happens to the Darken factor, to $u$, and to $(D_A-D_B)/f_0$? With $\Phi$ and the gradient fixed, the first two and $f_0$ set $\tilde D$, and the third sets $v$.